**Talman's logarithmic-mesh spherical Bessel transform: kernel, ringing and bias exponent**

The program computes g(k) = ∫ j_l(kr) f(r) r² dr in atomic units by two same-sign FFTs of a = r^(3−m) f on the mesh r_j = r_a e^((j+½)Δ), with L = NΔ, R = r_a e^L, T = π/Δ, bias m and kernel M_l(s) = √π 2^(s−2) Γ((l+s)/2)/Γ((l+3−s)/2). It asserts the kernel, its recurrence and M_l(s)M_l(3−s) = π/2 against series plus rotated-contour quadrature, the large-t modulus and phase slope, the reference transform pairs, and the round trip and Parseval relation with and (for the round trip) without a real Nyquist multiplier. It asserts the output g − G₀k^l for m below −l and g for m above 2 on Gaussians, and a roundoff slope within 0.15 of −m. Against the true error of the algorithm for r^l e^(−r) it asserts the offset G₀k^l/(e^((m+l)L) − 1), the chirp −f₀ r_a^(l+3) e^(mL) [j_(l+1)(x)/x] θ/sin θ with x = kR and θ = xΔ/2, and both orders of the alternating Nyquist tail. The chirp law holds to 0.4% (l = 0) and 0.8% (l = 1) of its envelope for 3 < kR < T/2, and low ringing reduces the tail by factors 0.0034 (m = 1) and 0.0070 (m = 1.5). For hydrogen 1s with r_a = 10⁻³ bohr, R = 50 bohr and N = 512, the predicted optimal bias 1.0818 matches a scan (1.0820), with a largest error of 4.0×10⁻⁵ bohr^(3/2). Extending the mesh down to 2×10⁻⁸ bohr lowers that error to 3.6×10⁻¹² bohr^(3/2).

## Program and output

```python
# Logarithmic-mesh spherical Bessel transform g(k) = int_0^inf j_l(kr) f(r) r^2 dr (atomic units).
# a = r^(3-m) f, b = k^m g, bias m; mesh r_j = ra exp((j+1/2)d), k_i = k0 exp(i d), L = N d,
# R = ra exp(L), T = pi/d.  b = FFT[u FFT[a]/N], u(t) = M_l(m+it) (k0 r_0)^(-it),
# M_l(s) = int x^(s-1) j_l dx = sqrt(pi) 2^(s-2) Gamma((l+s)/2)/Gamma((l+3-s)/2).
# Under test: the kernel; inverse with bias 3-m; behaviour outside -l<m<2; image offset
# G0 k^l/(exp((m+l)L)-1); chirp -f0 ra^(l+3) exp(mL) j_(l+1)(x)/x * th/sin(th), x=kR, th=x d/2;
# Nyquist tails; roundoff ~ k^(-m); optimal bias m* for hydrogen 1s.
import numpy as np
from math import factorial
from scipy.special import loggamma, gamma, jv, yv
from scipy.optimize import brentq
from scipy import constants

pi = np.pi
XG, WG = np.polynomial.legendre.leggauss(20)
def panels(lo, hi, n):
    e = np.linspace(lo, hi, n + 1); h = 0.5 * (e[1] - e[0])
    return (0.5 * (e[1:] + e[:-1])[:, None] + h * XG).ravel(), np.tile(h * WG, n)
def sj(l, x): return np.sqrt(pi / (2 * x)) * jv(l + 0.5, x)
def sy(l, x): return np.sqrt(pi / (2 * x)) * yv(l + 0.5, x)
def log_mellin(l, s):
    s = s + 0j
    return 0.5 * np.log(pi) + (s - 2) * np.log(2) + loggamma((l + s) / 2) - loggamma((l + 3 - s) / 2)

def mellin_quadrature(l, s, X=40.0):
    term = 1.0 / np.prod(np.arange(1.0, 2 * l + 2, 2)); total = 0j
    for q in range(18):                                   # power series on [0,1]
        total += term / (s + l + 2 * q); term *= -0.5 / ((q + 1) * (2 * l + 2 * q + 3))
    x, w = panels(1.0, X, 78); total += np.sum(w * x ** (s - 1) * sj(l, x))
    y, w = panels(0.0, 60.0, 60)
    for sg in (1j, -1j):                                  # Hankel parts on rotated contours
        z = X + sg * y
        poly = sum(factorial(l + q) / (factorial(q) * factorial(l - q)) * (sg / (2 * z)) ** q for q in range(l + 1))
        total += 0.5 * sg * np.sum(w * z ** (s - 1) * (-sg) ** (l + 1) * np.exp(sg * z) / z * poly)
    return total

def core(a, l, m, d, lnkr):
    n = len(a); t = 2 * pi * np.fft.fftfreq(n, d)
    u = np.exp(log_mellin(l, m + 1j * t) - 1j * t * lnkr); u[n // 2] = u[n // 2].real
    return np.fft.fft(np.fft.fft(a) * u / n).real
def low_ringing(l, m, d, target):
    base = log_mellin(l, m + 1j * pi / d).imag * d / pi
    return base - d * np.round((base - target) / d)
def transform(f, l, m, ra, rb, n, shift=0.0):
    d = np.log(rb / ra) / n; lnr = np.log(ra) + (np.arange(n) + 0.5) * d; r = np.exp(lnr)
    lnkr = low_ringing(l, m, d, lnr[0] - np.log(rb)) + shift * d
    k = np.exp(lnkr - lnr[0] + np.arange(n) * d)
    return k, core(r ** (3 - m) * f(r), l, m, d, lnkr) * k ** (-m), lnkr
slater = lambda l: (lambda r: r ** l * np.exp(-r))
slater_g = lambda l, k: 2.0 ** (l + 1) * factorial(l + 1) * k ** l / (1 + k * k) ** (l + 2)
gauss = lambda l: (lambda r: r ** l * np.exp(-r * r))
gauss_g = lambda l, k: np.sqrt(pi) / 2 ** (l + 2) * k ** l * np.exp(-k * k / 4)

# kernel against quadrature
dev = 0.0
for l, s in [(0, 0.5), (0, 1.5 + 3j), (1, -0.5 + 2j), (2, 1.9 + 7j), (3, 1 - 4j), (2, -1.5 + 1j)]:
    dev = max(dev, abs(mellin_quadrature(l, s + 0j) / np.exp(log_mellin(l, s)) - 1))
assert dev < 1e-10
s = 1.6 + 2j
assert abs(mellin_quadrature(0, s) / (gamma(s - 1) * np.sin(pi * (s - 1) / 2)) - 1) < 1e-10
for l in (0, 1, 2):
    assert abs(mellin_quadrature(l + 1, s) / ((s + l - 1) * mellin_quadrature(l, s - 1)) - 1) < 1e-10
    assert abs(mellin_quadrature(l, s) * mellin_quadrature(l, 3 - s) - pi / 2) < 1e-10
print(f"kernel vs quadrature, max rel dev = {dev:.1e}")
print(f"|M_0(1.5+3i)| quadrature = {abs(mellin_quadrature(0, 1.5 + 3j)):.10f}, sqrt(pi/2) = {np.sqrt(pi / 2):.10f}")
for l, m in [(0, 0.5), (1, 1.9), (2, -1.0)]:              # Stirling laws, error O(1/t^2)
    t = 150.0
    assert abs(np.exp(log_mellin(l, m + 1j * t).real) / (np.sqrt(pi / 2) * t ** (m - 1.5)) - 1) < 2e-3
    slope = (log_mellin(l, m + 1j * (t + 0.01)) - log_mellin(l, m + 1j * (t - 0.01))).imag / 0.02
    assert abs(slope - np.log(t)) < 2e-3

# reference pairs and the missing inner piece against quadrature
r, w = panels(0.0, 60.0, 120); xu, wu = panels(0.0, 1.0, 20)
for l in (0, 1, 2):
    for kk in (0.3, 2.0, 7.0):
        assert abs(np.sum(w * sj(l, kk * r) * slater(l)(r) * r * r) - slater_g(l, kk)) < 1e-12
        assert abs(np.sum(w * sj(l, kk * r) * gauss(l)(r) * r * r) - gauss_g(l, kk)) < 1e-12
        assert abs(np.sum(wu * sj(l, 5 * kk * xu) * xu ** (l + 2)) - sj(l + 1, 5 * kk) / (5 * kk)) < 1e-13

# round trip and Parseval on random data with a Nyquist component
a = np.random.default_rng(1).normal(size=256) + (-1.0) ** np.arange(256)
lk = low_ringing(1, 1.2, 0.04, -10.0)
good = np.abs(core(core(a, 1, 1.2, 0.04, lk), 1, 1.8, 0.04, lk) * 2 / pi - a).max()
bad = np.abs(core(core(a, 1, 1.2, 0.04, lk + 0.02), 1, 1.8, 0.04, lk + 0.02) * 2 / pi - a).max()
assert good < 1e-11 and bad > 0.5
pars = np.sum(core(a, 1, 1.5, 0.04, low_ringing(1, 1.5, 0.04, -10.0)) ** 2) / np.sum(a * a)
assert abs(pars - pi / 2) < 1e-12
print(f"round trip m=1.2/1.8: low-ringing err = {good:.1e}, half-cell shifted err = {bad:.3f}")

# wide mesh: outside the strip, and roundoff
k, g, _ = transform(gauss(0), 0, -1.0, 1e-8, 1e8, 2048); sel = (k > 1e-3) & (k < 10)
e1 = np.abs(g - (gauss_g(0, k) - np.sqrt(pi) / 4))[sel].max(); assert e1 < 1e-11
k, g, _ = transform(gauss(2), 2, 2.5, 1e-8, 1e8, 2048); sel = (k > 0.1) & (k < 10)
e2 = np.abs(g - gauss_g(2, k))[sel].max(); assert e2 < 1e-11
print(f"Gaussian l=0 m=-1: |out-(g-G0)| = {e1:.1e}; l=2 m=2.5: |out-g| = {e2:.1e}")
for m in (-1.0, 0.5, 1.5):
    k, g, _ = transform(gauss(2), 2, m, 1e-8, 1e8, 2048); err = (g - gauss_g(2, k))[:640]
    rms = np.sqrt((err ** 2).reshape(10, 64).mean(1))
    slope = np.polyfit(np.log(k[32:640:64]), np.log(rms), 1)[0]
    floor = np.sqrt(np.mean((err * k[:640] ** m) ** 2)) / np.abs(g * k ** m).max()
    assert abs(slope + m) < 0.15 and floor < 1e-13        # slope of random noise
    print(f"roundoff Gaussian l=2 m={m}: slope dln|err|/dln k = {slope:.2f}, floor/max|b| = {floor:.1e}")

RA, RB, N = 1e-3, 50.0, 512
L = np.log(RB / RA); D = L / N; T = pi / D
print(f"mesh: ra = {RA} bohr, R = {RB} bohr, N = {N}, L = {L:.5f}, d = {D:.6f}, T = {T:.3f}")
bohr_A = constants.physical_constants['Bohr radius'][0] / constants.angstrom
print(f"ringing band edge T/R = {T / RB:.4f} 1/bohr = {T / RB / bohr_A:.4f} 1/angstrom")

# offset from the images p<0
for l, m, lo, hi in [(0, 0.5, 1, 10), (1, 0.0, 5, 20)]:
    k, g, _ = transform(slater(l), l, m, RA, RB, N); sel = (k > lo) & (k < hi)
    pred = 2.0 ** (l + 1) * factorial(l + 1) * k ** l / np.expm1((m + l) * L)
    dev = np.abs((g - slater_g(l, k)) / pred - 1)[sel].max(); assert dev < 1e-5
    print(f"offset law l={l} m={m}: max rel dev = {dev:.1e}")

def smooth(l, m, k):                                      # images p<=0 of the truncated Slater function
    out = 0.0
    for p in range(0, -9, -1):
        K = k * np.exp(p * L)
        out = out + np.exp(m * p * L) * (slater_g(l, K) - RA ** (l + 3) * sj(l + 1, K * RA) / (K * RA))
    return out
for l, m in [(0, 1.0), (0, 1.5), (0, 1.9), (1, 1.0), (1, 1.5)]:
    k, g, _ = transform(slater(l), l, m, RA, RB, N); sel = (k * RB > 3) & (k * RB < T / 2)
    k, g = k[sel], g[sel]; x = k * RB; th = x * D / 2
    amp = RA ** (l + 3) * np.exp(m * L) * th / np.sin(th) / x
    dev = (np.abs(g - smooth(l, m, k) + amp * sj(l + 1, x)) / (amp * np.hypot(sj(l + 1, x), sy(l + 1, x)))).max()
    assert dev < 0.03                                     # neglected terms O((2l+3) x d^2/24), O(ra)
    print(f"chirp law l={l} m={m}, 3<kR<T/2: max dev/envelope = {dev:.4f}")

alt = lambda e: (2 * e[1:-1] - e[:-2] - e[2:]) / 4        # keeps the (-1)^i part
sign = (-1.0) ** np.arange(N)
for m in (1.0, 1.5):
    J = RA ** (3 - m) * np.exp(-RA) - RB ** (3 - m) * np.exp(-RB); size = []
    for shift in (0.5, 0.0):
        k, g, lnkr = transform(slater(0), 0, m, RA, RB, N, shift)
        uN = np.exp(log_mellin(0, m + 1j * T) - 1j * T * lnkr)
        dist = np.log(k * RB / T); y = pi * dist / L; sel = ((dist > 1) & (dist < 3))[1:-1]
        if shift:
            pred = -J / (2 * N) * sign * uN.imag / np.tan(y); env = np.abs(pred); tol = 0.01
        else:
            t1 = (m - 1.5) * (pi / L) / np.sin(y) ** 2; t2 = (pi / L) ** 2 * np.cos(y) / np.sin(y) ** 3
            pred = J / (2 * N * T) * sign * uN.real * (t1 + t2)
            env = J / (2 * N * T) * abs(uN) * (np.abs(t1) + np.abs(t2)); tol = 0.03
        meas = alt((g - smooth(0, m, k)) * k ** m)
        dev = (np.abs(meas - alt(pred)) / env[1:-1])[sel].max(); assert dev < tol
        size.append(np.abs(meas[sel]).max())
        print(f"Nyquist tail f=exp(-r) m={m} shift={shift}: max|db| = {size[-1]:.3e}, law dev = {dev:.1e}")
    assert size[1] < 0.02 * size[0]
    print(f"  J = {J:.4e}, |u_N| = {abs(uN):.4f}, low-ringing reduction = {size[1] / size[0]:.4f}")

# worked example: hydrogen 1s, f = 2 exp(-r); g and its errors in bohr^(3/2)
h1s = lambda r: 2 * np.exp(-r)
exact = lambda k: 2 * slater_g(0, k)
f0, g0 = h1s(0.0), exact(0.0)
def errors(m, ra=RA, n=N):
    k, g, _ = transform(h1s, 0, m, ra, RB, n); return k, g - exact(k)
x0 = errors(1.0)[0][0] * RB; x2 = brentq(lambda x: sj(2, x), 5.0, 6.5)
s0, s2 = sj(1, x0) / x0, -sj(1, x2) / x2
def optimum(ra):
    ll = np.log(RB / ra); ms = np.log(2 * g0 / (f0 * ra ** 3 * (s0 - s2))) / (2 * ll)
    return ms, g0 * np.exp(-ms * ll) + s2 * f0 * ra ** 3 * np.exp(ms * ll)
print(f"H 1s: f0 = {f0:.1f} bohr^-3/2, g(0) = {g0:.1f} bohr^3/2, k0 = {x0 / RB:.6f} 1/bohr")
print(f"x0 = {x0:.5f}, s0 = {s0:.5f}, x2 = {x2:.5f}, s2 = {s2:.5f}")
mstar, sup_pred = optimum(RA)
scan = np.arange(0.9, 1.25, 0.0005); sups = np.array([np.abs(errors(m)[1]).max() for m in scan])
assert abs(scan[sups.argmin()] - mstar) < 0.003
assert abs(np.abs(errors(mstar)[1]).max() / sup_pred - 1) < 0.02
print(f"m* formula = {mstar:.4f}, m* scan = {scan[sups.argmin()]:.4f}, predicted sup err = {sup_pred:.3e} bohr^3/2")
for m in (0.5, mstar, 1.5):
    k, e = errors(m); i2 = np.abs(k * RB - x2).argmin(); i10 = np.abs(k - 10).argmin()
    print(f"m = {m:.4f}: offset = {g0 / np.expm1(m * L):.3e}, f0 ra^3 e^(mL) = {f0 * RA ** 3 * np.exp(m * L):.3e} bohr^3/2")
    print(f"  err(k={k[0]:.4f}) = {e[0]:+.3e}, err(k={k[i2]:.4f}) = {e[i2]:+.3e}")
    print(f"  err(k={k[i10]:.3f}) = {e[i10]:+.3e}, sup = {np.abs(e).max():.3e} bohr^3/2")
k, e = errors(mstar); i1 = np.abs(k - 1).argmin()
print(f"m*: k = {k[i1]:.5f} 1/bohr, g exact = {exact(k[i1]):.8f}, g FFT = {exact(k[i1]) + e[i1]:.8f} bohr^3/2")
ra2 = RA * np.exp(-L)
ratio = errors(1.5, ra2, 2 * N)[1][0] / errors(1.5)[1][0]
assert abs(ratio / np.exp(-1.5 * L) - 1) < 0.02
print(f"extended mesh ra = {ra2:.2e} bohr, N = {2 * N}: first-point error ratio m=1.5 = {ratio:.3e}")
print(f"  predicted exp(-(3-m)L) = {np.exp(-1.5 * L):.3e}")
m2, sup2 = optimum(ra2); meas2 = np.abs(errors(m2, ra2, 2 * N)[1]).max()
assert abs(meas2 / sup2 - 1) < 0.25                       # roundoff ~1e-13 is already visible here
print(f"  m* = {m2:.4f}, sup err predicted = {sup2:.2e}, measured = {meas2:.2e} bohr^3/2")
print("all tests passed")
```

It prints:

```
kernel vs quadrature, max rel dev = 5.3e-15
|M_0(1.5+3i)| quadrature = 1.2533141373, sqrt(pi/2) = 1.2533141373
round trip m=1.2/1.8: low-ringing err = 2.2e-14, half-cell shifted err = 0.983
Gaussian l=0 m=-1: |out-(g-G0)| = 1.7e-15; l=2 m=2.5: |out-g| = 6.4e-13
roundoff Gaussian l=2 m=-1.0: slope dln|err|/dln k = 1.06, floor/max|b| = 6.6e-16
roundoff Gaussian l=2 m=0.5: slope dln|err|/dln k = -0.43, floor/max|b| = 9.5e-16
roundoff Gaussian l=2 m=1.5: slope dln|err|/dln k = -1.41, floor/max|b| = 8.3e-16
mesh: ra = 0.001 bohr, R = 50.0 bohr, N = 512, L = 10.81978, d = 0.021132, T = 148.663
ringing band edge T/R = 2.9733 1/bohr = 5.6186 1/angstrom
offset law l=0 m=0.5: max rel dev = 1.1e-07
offset law l=1 m=0.0: max rel dev = 4.7e-07
chirp law l=0 m=1.0, 3<kR<T/2: max dev/envelope = 0.0042
chirp law l=0 m=1.5, 3<kR<T/2: max dev/envelope = 0.0042
chirp law l=0 m=1.9, 3<kR<T/2: max dev/envelope = 0.0041
chirp law l=1 m=1.0, 3<kR<T/2: max dev/envelope = 0.0081
chirp law l=1 m=1.5, 3<kR<T/2: max dev/envelope = 0.0081
Nyquist tail f=exp(-r) m=1.0 shift=0.5: max|db| = 3.311e-10, law dev = 1.5e-04
Nyquist tail f=exp(-r) m=1.0 shift=0.0: max|db| = 1.118e-12, law dev = 8.1e-03
  J = 9.9900e-07, |u_N| = 0.1028, low-ringing reduction = 0.0034
Nyquist tail f=exp(-r) m=1.5 shift=0.5: max|db| = 1.277e-07, law dev = 1.5e-04
Nyquist tail f=exp(-r) m=1.5 shift=0.0: max|db| = 8.898e-10, law dev = 1.1e-03
  J = 3.1591e-05, |u_N| = 1.2533, low-ringing reduction = 0.0070
H 1s: f0 = 2.0 bohr^-3/2, g(0) = 4.0 bohr^3/2, k0 = 0.020047 1/bohr
x0 = 1.00237, s0 = 0.30102, x2 = 5.76346, s2 = 0.02872
m* formula = 1.0818, m* scan = 1.0820, predicted sup err = 3.997e-05 bohr^3/2
m = 0.5000: offset = 1.797e-02, f0 ra^3 e^(mL) = 4.472e-07 bohr^3/2
  err(k=0.0200) = +1.797e-02, err(k=0.1158) = +1.797e-02
  err(k=10.007) = +1.797e-02, sup = 1.797e-02 bohr^3/2
m = 1.0818: offset = 3.300e-05, f0 ra^3 e^(mL) = 2.424e-04 bohr^3/2
  err(k=0.0200) = -3.942e-05, err(k=0.1158) = +3.996e-05
  err(k=10.007) = +3.300e-05, sup = 3.996e-05 bohr^3/2
m = 1.5000: offset = 3.578e-07, f0 ra^3 e^(mL) = 2.236e-02 bohr^3/2
  err(k=0.0200) = -6.680e-03, err(k=0.1158) = +6.420e-04
  err(k=10.007) = +3.571e-07, sup = 6.680e-03 bohr^3/2
m*: k = 0.99984 1/bohr, g exact = 1.00031795, g FFT = 1.00035105 bohr^3/2
extended mesh ra = 2.00e-08 bohr, N = 1024: first-point error ratio m=1.5 = 9.005e-08
  predicted exp(-(3-m)L) = 8.944e-08
  m* = 1.2909, sup err predicted = 3.57e-12, measured = 3.58e-12 bohr^3/2
all tests passed
```
